# Critical Radius and Barrier of an Island on a Regrowth Facet: a program that tests the result

```python
"""
Result under test: a circular island on a flat regrowth facet has
    critical radius  b/(h*dg)   and   barrier  pi*b^2/(h*dg).
b  = step free energy per length (eV/angstrom)
h  = island height (angstrom)
dg = free energy released per crystallized volume (eV/angstrom^3)
The energy is built from perimeter and area found by quadrature, and
its maximum is searched numerically, then compared with the formulas.
Parameters are round, rough values for regrowth of amorphized silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

h = 3.0
b = 0.06
gain_atom = 0.1        # eV released per atom
vol_atom = 20.0        # angstrom^3 per atom
T = 850.0              # K
dg = gain_atom / vol_atom
kB = const.k / const.e
kT = kB * T
hartree = const.physical_constants["Hartree energy in eV"][0]

theta = np.linspace(0.0, 2.0 * np.pi, 720, endpoint=False)
dtheta = theta[1] - theta[0]


def shape_energy(radius, slope):
    """Island energy for an outline r(theta) with slope dr/dtheta."""
    length = np.sum(np.sqrt(radius**2 + slope**2)) * dtheta
    area = np.sum(0.5 * radius**2) * dtheta
    return b * length - h * dg * area


def circle_energy(r):
    return shape_energy(r * np.ones_like(theta), np.zeros_like(theta))


def find_top(energy, low, high):
    res = minimize_scalar(lambda x: -energy(x), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-9})
    return res.x, -res.fun


# Main result: numerical maximum against the formulas, several cases
b_ref, h_ref, dg_ref = b, h, dg
for b, h, dg in [(0.11, 2.0, 0.004), (0.03, 4.5, 0.007),
                 (b_ref, h_ref, dg_ref)]:
    r_num, G_num = find_top(circle_energy, 0.1, 60.0)
    r_crit = b / (h * dg)
    G_crit = np.pi * b**2 / (h * dg)
    assert abs(r_num / r_crit - 1) < 1e-5
    assert abs(G_num / G_crit - 1) < 1e-9
edge_cost = 2 * np.pi * b * r_crit
volume_gain = np.pi * r_crit**2 * h * dg

# Saddle: small changes of outline around the critical circle
amp = 0.02
G0 = circle_energy(r_crit)
mode_change = {}
for m in range(1, 5):
    change = shape_energy(r_crit + amp * np.cos(m * theta),
                          -m * amp * np.sin(m * theta)) - G0
    formula = np.pi * b * amp**2 * (m**2 - 1) / (2 * r_crit)
    assert abs(change - formula) < 1e-3 * abs(formula) + 1e-8
    mode_change[m] = change
uniform = circle_energy(r_crit + amp) - G0
assert abs(uniform / (-np.pi * h * dg * amp**2) - 1) < 1e-5

# Growth or loss one atom at a time, rates obeying detailed balance
n_crit = np.pi * r_crit**2 * h / vol_atom
n_max = 60
G_n = np.array([circle_energy(np.sqrt(n * vol_atom / (np.pi * h)))
                for n in range(n_max + 1)])
matrix = np.eye(n_max + 1)
rhs = np.zeros(n_max + 1)
rhs[n_max] = 1.0
for n in range(1, n_max):
    up = 1.0
    down = np.exp((G_n[n] - G_n[n - 1]) / kT)
    matrix[n, n - 1] = -down / (up + down)
    matrix[n, n + 1] = -up / (up + down)
grow = np.linalg.solve(matrix, rhs)
n_small, n_mid, n_large = [int(round(f * n_crit)) for f in (0.5, 1, 2)]
assert grow[n_small] < 0.1
assert 0.3 < grow[n_mid] < 0.7
assert grow[n_large] > 0.9

# Regular hexagon with the same step energy
angle = np.arange(6) * np.pi / 3
x, y = np.cos(angle), np.sin(angle)
xn, yn = np.roll(x, -1), np.roll(y, -1)
hex_length = np.sum(np.hypot(xn - x, yn - y))
hex_area = 0.5 * np.sum(x * yn - xn * y)
_, G_hex = find_top(lambda s: b * hex_length * s
                    - h * dg * hex_area * s**2, 0.1, 60.0)
assert abs(G_hex / (2 * np.sqrt(3) * b**2 / (h * dg)) - 1) < 1e-9

# Competing sphere inside the amorphous layer; volume from shell sums
gamma = b / h
nodes, weights = np.polynomial.legendre.leggauss(8)


def sphere_energy(R):
    shells = 0.5 * R * (nodes + 1)
    volume = np.sum(0.5 * R * weights * 4 * np.pi * shells**2)
    return gamma * 4 * np.pi * R**2 - dg * volume


R_sphere, G_sphere = find_top(sphere_energy, 0.1, 60.0)
assert abs(R_sphere / (2 * gamma / dg) - 1) < 1e-5
assert abs(G_sphere / (16 * np.pi * gamma**3 / (3 * dg**2)) - 1) < 1e-9

# Curvature-dependent step energy b*(1 - d/r)
d_curv = 1.0
r_curv, G_curv = find_top(
    lambda r: circle_energy(r) - 2 * np.pi * r * b * d_curv / r, 0.1, 60.0)
assert abs(r_curv / r_crit - 1) < 1e-5
assert abs((G_curv - G_crit) + 2 * np.pi * b * d_curv) < 1e-8

# Other neglected effects, as changes of the barrier
modulus = 1.0          # eV/angstrom^3, rough biaxial modulus
misfit = 0.006         # rough linear misfit
strain_density = modulus * misfit**2
G_strain = np.pi * b**2 / (h * (dg - strain_density))
entropy_atom = 0.2     # assumed entropy difference in units of k_B
dg_hot = dg - entropy_atom * kB * 100.0 / vol_atom
G_hot = np.pi * b**2 / (h * dg_hot)
G_b10 = np.pi * (1.1 * b)**2 / (h * dg)


def percent(value):
    return 100 * (value / G_crit - 1)


print(f"island height h = {h:.1f} angstrom")
print(f"step energy b = {b:.3f} eV/angstrom")
print(f"energy released per atom = {gain_atom:.2f} eV")
print(f"volume per atom = {vol_atom:.1f} angstrom^3")
print(f"driving energy dg = {dg:.4f} eV/angstrom^3")
print(f"h*dg = {h * dg:.4f} eV/angstrom^2")
print(f"temperature = {T:.0f} K, kT = {kT:.4f} eV")
print(f"critical radius, formula = {r_crit:.4f} angstrom")
print(f"critical radius, numerical = {r_num:.4f} angstrom")
print(f"critical radius = {r_crit / 10:.3f} nm")
print(f"edge cost at critical radius = {edge_cost:.4f} eV")
print(f"volume gain at critical radius = {volume_gain:.4f} eV")
print(f"barrier, formula = {G_crit:.4f} eV")
print(f"barrier, numerical = {G_num:.4f} eV")
print(f"barrier = {G_crit / hartree:.5f} hartree")
for factor in (0.5, 1.5, 2.0, 2.5):
    r = factor * r_crit
    print(f"G at r = {r:.1f} angstrom: {circle_energy(r):.4f} eV")
print(f"atoms in critical island = {n_crit:.2f}")
print(f"barrier/kT = {G_crit / kT:.2f}")
print(f"Boltzmann factor of barrier = {np.exp(-G_crit / kT):.2e}")
for n in (n_small, n_mid, n_large):
    print(f"chance to grow from {n} atoms = {grow[n]:.3f}")
print(f"outline change amplitude = {amp:.2f} angstrom")
print(f"uniform growth: energy change = {uniform:.3e} eV")
for m in (2, 3):
    print(f"outline mode m={m}: energy change = {mode_change[m]:.3e} eV")
print(f"interface energy gamma = b/h = {gamma:.4f} eV/angstrom^2")
print(f"sphere critical radius = {R_sphere:.3f} angstrom")
print(f"sphere barrier = {G_sphere:.3f} eV")
print(f"sphere barrier / island barrier = {G_sphere / G_crit:.2f}")
print(f"curvature length d = {d_curv:.1f} angstrom")
print(f"curvature: barrier shift = {G_curv - G_crit:.3f} eV")
print(f"curvature: barrier change = {percent(G_curv):.1f} percent")
print(f"hexagon: barrier = {G_hex:.4f} eV")
print(f"hexagon: barrier change = {percent(G_hex):.1f} percent")
print(f"b raised 10 percent: barrier change = {percent(G_b10):.1f} percent")
print(f"biaxial modulus M = {modulus:.1f} eV/angstrom^3")
print(f"linear misfit e = {misfit:.3f} (no unit)")
print(f"strain energy density = {strain_density:.2e} eV/angstrom^3")
print(f"strain: barrier change = {percent(G_strain):.2f} percent")
print(f"entropy difference = {entropy_atom:.1f} k_B per atom")
print(f"100 K hotter, b fixed: barrier change = {percent(G_hot):.2f} percent")
print("all good")
```

It prints:

```
island height h = 3.0 angstrom
step energy b = 0.060 eV/angstrom
energy released per atom = 0.10 eV
volume per atom = 20.0 angstrom^3
driving energy dg = 0.0050 eV/angstrom^3
h*dg = 0.0150 eV/angstrom^2
temperature = 850 K, kT = 0.0732 eV
critical radius, formula = 4.0000 angstrom
critical radius, numerical = 4.0000 angstrom
critical radius = 0.400 nm
edge cost at critical radius = 1.5080 eV
volume gain at critical radius = 0.7540 eV
barrier, formula = 0.7540 eV
barrier, numerical = 0.7540 eV
barrier = 0.02771 hartree
G at r = 2.0 angstrom: 0.5655 eV
G at r = 6.0 angstrom: 0.5655 eV
G at r = 8.0 angstrom: 0.0000 eV
G at r = 10.0 angstrom: -0.9425 eV
atoms in critical island = 7.54
barrier/kT = 10.29
Boltzmann factor of barrier = 3.38e-05
chance to grow from 4 atoms = 0.042
chance to grow from 8 atoms = 0.407
chance to grow from 15 atoms = 0.942
outline change amplitude = 0.02 angstrom
uniform growth: energy change = -1.885e-05 eV
outline mode m=2: energy change = 2.827e-05 eV
outline mode m=3: energy change = 7.540e-05 eV
interface energy gamma = b/h = 0.0200 eV/angstrom^2
sphere critical radius = 8.000 angstrom
sphere barrier = 5.362 eV
sphere barrier / island barrier = 7.11
curvature length d = 1.0 angstrom
curvature: barrier shift = -0.377 eV
curvature: barrier change = -50.0 percent
hexagon: barrier = 0.8314 eV
hexagon: barrier change = 10.3 percent
b raised 10 percent: barrier change = 21.0 percent
biaxial modulus M = 1.0 eV/angstrom^3
linear misfit e = 0.006 (no unit)
strain energy density = 3.60e-05 eV/angstrom^3
strain: barrier change = 0.73 percent
entropy difference = 0.2 k_B per atom
100 K hotter, b fixed: barrier change = 1.75 percent
all good
```
